# Solution key: gravity and the Marangoni bound on an entrained film

**Problem.** A vertical plate leaves a water bath upward at speed $U$ under isopropanol vapour in nitrogen. Vapour uptake is assumed to leave the surface tension higher toward the bath, so that a uniform stress $\tau>0$ pulls the meniscus surface downward. The flat film above, of thickness $h_\infty$, is free of surface stress. Without gravity, $h_\infty\le \mu U/(2\tau)$. Find where gravity was dropped, the first correction, and its size.

**Premises.** The flow is steady, Newtonian and slow, with small slopes, no slip at the plate, no liquid exchanged with the gas, and constant $\mu$ and $\rho$. The capillary term uses a constant $\gamma$. The coordinate $x$ points up and $y$ points away from the plate. At some station under the stress $\tau$, capillarity drives no upward flow: $h_{xxx}\le 0$.

## (a) Where the assumption enters [4 marks]

The liquid pressure is $p=p_{\rm gas}-\gamma h_{xx}$, so the momentum balance is

$$\mu u_{yy}=\rho g-\gamma h_{xxx},\qquad u(0)=U,\qquad \mu u_y(h)=-\tau .$$

Integrating twice, and then over the thickness, gives the upward flux per width

$$q=Uh-\frac{\tau h^2}{2\mu}+\frac{\gamma h^3h_{xxx}}{3\mu}-\frac{\rho g h^3}{3\mu}.$$

The assumption deletes the last term. The flat film then carries $q=Uh_\infty$. At the chosen station $q\le Uh-\tau h^2/(2\mu)$, whose maximum, at $h=\mu U/\tau$, is $\mu U^2/(2\tau)$. Dividing by $U$ gives the bound, linear in $U$.

## (b) First correction [4 marks]

Let $H=h\tau/(\mu U)$ at the station, $Y=h_\infty\tau/(\mu U)$ and

$$G=\frac{\rho g\mu U}{\tau^2}.$$

Gravity acts at the station and in the flat film, so equal fluxes require

$$Y-\frac{G Y^3}{3}\le F,\qquad F=\max_{H>0}\left(H-\frac{H^2}{2}-\frac{G H^3}{3}\right).$$

The maximum lies at $H_m=(\sqrt{1+4G}-1)/(2G)$. For small $G$ it shifts from $H=1$ by order $G$. The function without gravity is stationary there, so the shift changes $F$ at order $G^2$, and

$$F=\frac12-\frac G3+O(G^2).$$

Take the film on the thin branch, $Y<G^{-1/2}$, where the left side rises with $Y$. The largest $Y$ then satisfies the relation with equality. Putting $Y=1/2$ in the cubic term gives

$$Y_{\max}=\frac12-\frac G3+\frac G{24}+O(G^2)=\frac12-\frac{7G}{24}+O(G^2).$$

Hence, to first order in $G$,

$$\boxed{h_\infty\le\frac{\mu U}{2\tau}\left(1-\frac{7}{12}\,\frac{\rho g\mu U}{\tau^2}\right)}$$

Gravity tightens the bound and adds a term in $U^2$, so the bound is no longer linear in $U$.

## (c) Size in the setting [2 marks]

The given conditions are $U=$ 2 mm/s and $g=$ 9.81 m/s². The model liquid has assumed values $\mu=$ 0.001 Pa s and $\rho=$ 1000 kg/m³. An assumed surface-tension difference of 0.001 N/m over an assumed length of 2 mm gives $\tau=$ 0.500 Pa.

| Quantity | Value |
|---|---|
| $G$ | 0.0785 |
| Bound without gravity | 2.00 µm |
| Bound with first correction | 1.91 µm |
| Bound from the full relation in (b) | 1.92 µm |

The first correction lowers the model's bound by 4.58%; the full relation lowers it by 4.12%.